# Why SiGe-Channel pMOS Transistors Trap Fewer Holes Than Silicon Ones

Two pMOS transistors are held at 398 K with an oxide field of 8 MV/cm. They have the same 2 nm oxide, the same oxide traps and the same density of channel holes. In equilibrium, trapped holes shift the threshold of the silicon device by 22.9 mV, but that of the device with a buried SiGe channel by 14.3 mV. The oxide is identical, so the cause must lie in the channel.

These numbers belong to a model: one hole band, mean-field electrostatics, and traps that exchange charge only with the channel, not with the gate. In an oxide this thin the last assumption is strong: exchange with the gate lowers both shifts several-fold (section 7). Negative-bias instability also includes the creation of interface states, which is not treated here.

## 1. What a trap sees of the channel

Let $x$ run from the channel into an oxide of thickness $t$, let $F>0$ be the magnitude of the oxide field, and let electron energy point upward. A trap is neutral when its level $E_T$ holds an electron and positive when it does not. With equal degeneracies, the statistical weights of these two states are $e^{-(E_T-E_F)/kT}$ and 1, so the probability of positive charge is

$$P=\frac{1}{1+e^{-e/kT}},\qquad e=E_T-E_F .$$

Here $E_F$ is the channel Fermi level. Traps above it are mostly positive, traps below it mostly neutral.

Let $E_v^0$ be the silicon valence edge at the oxide interface, and let the trap lie a depth $d$ below this edge when there is no field. The negative gate raises electron energies toward the gate, so $E_T=E_v^0-d+qFx$. Define $u=E_F-E_v^0$. Subtraction gives

$$e=-d+qFx-u. \tag{1}$$

At a given field, the channel therefore enters the equilibrium charge of a trap through the single number $u$. If SiGe raises $u$ by $G$, every trap drops by $G$ relative to the Fermi level. For traps already below $E_F$, the Fermi level moves away from them. Traps above $E_F$ are approached or passed, and those passed become mostly neutral.

The example has $u=-0.492$ eV for silicon and $-0.235$ eV for SiGe, hence $G=0.257$ eV. A trap with $d=1.0$ eV crosses the Fermi level at $x=(d+u)/(qF)$. That is $0.508/0.8\approx0.63$ nm in silicon and $0.765/0.8\approx0.96$ nm in SiGe. The layer of oxide in which such a trap stays mostly neutral has become thicker by half.

## 2. First contribution: the valence-band offset

To find $u$, count hole energy $W$ downward from $E_v^0$, and let $z$ run from the oxide into the semiconductor. Gauss's law at the interface fixes the sheet density of holes $p$:

$$\epsilon_{ox}F=q(p+N_{dep}).$$

With $N_{dep}=2\times10^{12}$ cm$^{-2}$ held the same in both devices, $p=1.52\times10^{13}$ cm$^{-2}$ in both. Inside the semiconductor, the field at $z$ is set by the charge beyond $z$:

$$\frac{d\phi}{dz}=\frac{q}{\epsilon_s}\left[N_{dep}+\int_z^\infty n(z')\,dz'\right],\qquad \phi(0)=0,$$

where $n$ is the hole density and the depletion charge is taken to lie behind the hole gas. The hole levels follow from

$$-\frac{\hbar^2}{2m}\psi_i''+\left[q\phi(z)-D\,\Theta(z)\right]\psi_i=W_i\psi_i,\qquad \psi_i(0)=0,$$

with $\Theta=1$ in SiGe and 0 elsewhere. The offset $D$ is the height of the SiGe valence edge above that of silicon, so it lowers the energy of a hole. Each level carries a two-dimensional density of states $g=m_d/(\pi\hbar^2)$. Integrating the Fermi function upward from $W_i$ gives

$$p=\sum_i g\,kT\ln\left[1+e^{(\eta-W_i)/kT}\right],\qquad u=-\eta .$$

The last relation holds because $\eta$ is the Fermi level measured downward from $E_v^0$. Confinement and filling make $\eta$ positive, which is why $u$ is negative in both devices.

Suppose first that SiGe reaches the oxide and extends beyond all the holes. Then $\Theta=1$ wherever $\psi_i$ matters. The old potential and the old wave functions still solve the equations, with every $W_i$ lower by $D$. The same $p$ requires $\eta$ lower by $D$, so

$$G=D\qquad\text{(no cap, other properties equal).}$$

With $D=0.35$ eV and a SiGe layer 5 nm thick, the computed lift is 0.349 eV. This is the full strength of the mechanism.

## 3. Second contribution: the silicon cap takes part of it back

A thin silicon cap usually separates SiGe from the oxide. To see its effect, freeze $\phi$ at its silicon value and increase the offset $D'$ gradually from 0 to $D$. For the normalized lowest state, $W_1=\langle\psi|H|\psi\rangle$, and

$$\frac{dW_1}{dD'}=\left\langle\psi\left|\frac{\partial H}{\partial D'}\right|\psi\right\rangle+W_1\frac{d}{dD'}\langle\psi|\psi\rangle=-w(D').$$

The second term vanishes because the norm is constant, and $w=\langle\psi|\Theta|\psi\rangle$ is the share of the hole found in SiGe. The level lift is therefore

$$W_1(0)-W_1(D)=\int_0^D w(D')\,dD',$$

which lies between 0 and $D$. The part of the hole that stays in the cap gains nothing from the offset. For a 1 nm cap this integral is 0.301 eV, and direct diagonalization with and without the offset gives the same value.

The self-consistent lift of the Fermi level is smaller, 0.257 eV. The mean distance of the holes from the oxide grows from 1.72 to 2.02 nm. By Gauss's law, holes that sit deeper leave a stronger field in front of them, which raises the hole energy. The filling of the levels matters little here: the Fermi level lies at nearly the same distance from the lowest level in both devices, so almost all of the reduction comes from the changed field.

A simple estimate keeps all holes out of the cap. The cap then holds no mobile charge, and its field is $F_s=\epsilon_{ox}F/\epsilon_s=(3.9/11.7)\times8=2.67$ MV/cm. The hole gas is the silicon one moved inward by the cap thickness $c$, so its energies rise by $qF_sc$ and fall by $D$:

$$G\approx D-qF_sc=0.35-0.267=0.083\ \text{eV}.$$

This is far too low, because it places a hard wall between cap and SiGe. In the full solution the wave function enters the cap, which contains 10 % of the holes. The estimate does show what erodes the benefit: the potential drop across the cap.

| Cap (nm) | Lift $G$ (eV) | SiGe shift (mV) |
|---|---|---|
| 0.5 | 0.329 | 12.2 |
| 1.0 | 0.257 | 14.3 |
| 1.5 | 0.167 | 17.1 |
| 2.0 | 0.083 | 20.0 |

At fixed oxide field and fixed trap density, a thinner cap is better. With a thick cap at high field, holes gather in the cap and the device approaches a silicon one.

## 4. From the lift to the threshold shift

Place a sheet of $n_s$ positive charges per area at $x$ and hold the channel charge fixed. The field between channel and sheet stays $F$. Beyond the sheet it is larger by $qn_s/\epsilon_{ox}$ over the remaining distance $t-x$, so the gate voltage must grow in magnitude by $qn_s(t-x)/\epsilon_{ox}$. Summing over sheets,

$$\Delta V=\frac{q}{\epsilon_{ox}}\int_0^t(t-x)\,n^+(x)\,dx. \tag{2}$$

If all $N=5\times10^{18}$ cm$^{-3}$ traps were charged, this would be $qNt^2/(2\epsilon_{ox})\approx46$ mV. The silicon device has about half of that.

Let the depths $d$ follow a Gaussian of mean $d_0=1.0$ eV and spread $\sigma=0.3$ eV. The function $P$ is the cumulative distribution of a logistic variable: $P=\text{Prob}(kT\,\ell<e)$, where $\ell$ has density $e^{-\ell}/(1+e^{-\ell})^2$. With (1), the charged fraction at $x$ is

$$\frac{n^+(x)}{N}=\text{Prob}\left(d+kT\,\ell<qFx-u\right).$$

The sum $d+kT\ell$ has mean $d_0$. The variance of $\ell$ follows by expanding its density for $\ell>0$ as $\sum_k(-1)^{k+1}k\,e^{-k\ell}$:

$$\langle\ell^2\rangle=2\sum_{k\ge1}(-1)^{k+1}k\,\frac{2}{k^3}=4\cdot\frac{\pi^2}{12}=\frac{\pi^2}{3}.$$

Replacing the sum by a Gaussian of the same variance gives

$$n^+(x)\approx N\,\Phi\!\left(\frac{qFx-u-d_0}{s}\right),\qquad s^2=\sigma^2+\frac{(\pi kT)^2}{3}, \tag{3}$$

where $\Phi$ is the cumulative normal distribution. With $kT=34.3$ meV, $s=0.306$ eV. For both devices at 8 MV/cm, the shift from (2) and (3) was tested against a double integral over trap position and depth with the full $P$, and agreed within 2 %.

At $x=1$ nm, the argument of $\Phi$ is $(0.8+0.492-1.0)/0.306=0.95$ for silicon and $(0.8+0.235-1.0)/0.306=0.11$ for SiGe. The charged fractions are about 83 % and 55 %. Weighted over the oxide, the ratio of the shifts is $14.3/22.9=0.62$.

Three limits show when the lift matters.

- **A single deep level.** For $e\ll-kT$, $P\approx e^{e/kT}$, so the lift multiplies the charge by $e^{-G/kT}=e^{-7.5}$, less than a thousandth. The total shift falls much less because many traps remain above the Fermi level.
- **The tail of the trap band.** Write $y<0$ for the argument of $\Phi$ in silicon. For $|y|\gg1$, $\Phi(y)\approx e^{-y^2/2}/(|y|\sqrt{2\pi})$, and the ratio of charged fractions is about
$$\frac{|y|}{|y|+G/s}\,\exp\!\left(-\frac{G|y|}{s}-\frac{G^2}{2s^2}\right).$$
It falls as $|y|$ grows. This form requires $(|y|+G/s)/s\ll1/kT$, since farther out the thermal tail of $P$ takes over from the Gaussian.
- **Traps far above the Fermi level.** Here both fractions approach 1 and the benefit disappears. With the trap band moved to 0.8 eV above the silicon valence edge, the computed ratio is 1.0000.

A lower field moves the trap band toward the second limit and also reduces the potential drop across the cap. At 5 MV/cm the lift is 0.288 eV and the shifts are 9.4 and 2.9 mV, a ratio of 0.31. In this model, a ratio measured at high stress field therefore understates the benefit at a lower one.

## 5. Third contribution: the field rises at equal gate voltage

So far the oxide field was held fixed, which with equal depletion charge means equal hole density. Now hold the gate voltage fixed and use the same gate metal. Measured from $E_v^0$, the gate Fermi level is at $qFt+w$, where the constant $w$ depends on the metal. The gate voltage is the difference between the two Fermi levels:

$$q|V_G|=qFt+w-u. \tag{4}$$

At equal field, the SiGe device needs a gate voltage smaller by $G/q=0.257$ V. If it is given the silicon device's voltage instead, its field rises to $F'$. Let $\Delta u$ be the difference between $u$ in SiGe at $F'$ and $u$ in silicon at $F$. Equating (4) for the two devices gives

$$q(F'-F)t=\Delta u.$$

The level of a trap then changes by

$$\Delta e=q(F'-F)x-\Delta u=-\Delta u\left(1-\frac{x}{t}\right).$$

The trap level drops by the full $\Delta u$ at the channel and not at all at the gate, where the trap is tied to the gate potential. For $\Delta u>0$, no trap inside the oxide becomes more charged in equilibrium.

The solution has $\Delta u=0.202$ eV, so the field rises by $0.202/2.0=0.101$ V/nm, from 8.0 to 9.0 MV/cm. The SiGe shift becomes 18.3 mV, a ratio of 0.80. Of the 8.6 mV gained at equal field, 4.6 mV remain. The rest has been exchanged for a larger hole density.

## 6. Fourth contribution: slower capture

Equilibrium is reached through thermally activated charge transfer. Let $Q$ describe the atomic arrangement around the trap, with $Q=0$ relaxed for the neutral trap and $Q=1$ for the positive one. Let the relaxation energy be $L$. When a trap captures a hole at the Fermi level, its electron moves from $E_T$ to $E_F$, which changes the energy by $-e$. The two energy curves are

$$U_0=LQ^2,\qquad U_+=L(Q-1)^2-e .$$

They cross where $0=-2LQ+L-e$, that is, at $Q=(L-e)/(2L)$. The barriers for capture and emission, each measured from its own minimum, are

$$B_c=\frac{(L-e)^2}{4L},\qquad B_e=B_c+e=\frac{(L+e)^2}{4L}.$$

With equal prefactors, the rates satisfy $k_c/k_e=e^{e/kT}$, which returns the equilibrium $P$ of section 1.

For $|e|<L$, lowering $e$ raises $B_c$ and lowers $B_e$. Let primes denote SiGe, so $k_c'\le k_c$ and $k_e'\ge k_e$. Each trap obeys $\dot P=k_c(1-P)-k_eP$. The difference $\delta=P-P'$ then obeys

$$\dot\delta=-(k_c+k_e)\,\delta+(k_c-k_c')(1-P')+(k_e'-k_e)P'.$$

The last two terms are not negative. If both traps start neutral, $\delta$ starts at zero and cannot become negative. The sign of the benefit therefore holds at every stress time, not just in equilibrium.

Take $L=3.0$ eV and a trap 0.10 eV above the Fermi level in silicon. Its capture barrier is $2.9^2/12=0.701$ eV. With SiGe, $e=0.10-0.257=-0.157$ eV and the barrier is $3.157^2/12=0.831$ eV. The rise of 0.130 eV gives a rate ratio of $e^{-0.130/0.0343}\approx0.023$. A sum over the hole states of the lowest subband gives 0.024, so capture is about 40 times slower.

To include distance, the rates are multiplied by $\nu e^{-2\kappa x}$, with $\nu=10^{13}$ s$^{-1}$ and $\kappa=7.68$ nm$^{-1}$. A constant $\kappa$ neglects that the field lowers the oxide barrier for holes toward the gate, which would speed up the exchange and bring both shifts closer to equilibrium. After 1000 s the shifts are 20.2 and 9.8 mV, a ratio of 0.48; with the barrier tilted by the field they become about 21.4 and 11.2 mV, a ratio of 0.52. At this time the SiGe device is further below its equilibrium shift than the silicon device, so the benefit is larger than in equilibrium. The greater distance of its holes from the oxide is not included. It would reduce both rates by a common factor, which also leaves an initially neutral trap less charged.

## 7. Smaller contributions, and the real device

**Other properties of SiGe.** Changing the confinement mass from 0.29 to 0.20, the in-plane mass from 0.50 to 0.35 and the permittivity from 11.7 to 13.5, without any band offset, gives a lift of $-0.034$ eV. These changes alone would make trapping slightly worse. With the offset restored, the lift is 0.230 eV. The offset is thus the cause of the benefit in this model.

**Holes entering the oxide.** A finite oxide barrier replaces $\psi(0)=0$ by $\chi(0)=b\,\chi'(0)$, with $b=m_{ox}/(m\kappa)$ from matching $\chi'/m$ to a decaying wave. Multiply the equation for $\chi$ by $\psi$, that for $\psi$ by $\chi$, subtract and integrate. Since $\psi(0)=0$, to leading order in $b$

$$\delta W=-\frac{\hbar^2}{2m}\,\chi(0)\,\psi'(0)\approx-\frac{\hbar^2}{2m}\,b\,|\psi'(0)|^2 .$$

With the potential held fixed, this leading-order formula lowers the lowest hole level by 34 meV in silicon and 10 meV in SiGe. Solving with the finite barrier directly gives about 36 and 9 meV, so the lift of this level loses about 27 meV. The holes also move closer to the oxide, which weakens the field in front of them. This happens more strongly in silicon, so the self-consistent lift of the Fermi level loses more, about 40 meV. It falls to about 0.22 eV, and the equal-field ratio rises from 0.62 to about 0.66.

**Exchange with the gate.** Traps near the gate can be refilled with electrons from it, provided its Fermi level lies above them. As a crude cut, keep the traps in the channel half of the oxide. The shifts become 12.0 and 5.1 mV, a ratio of 0.42. The discarded traps are those that the field raises most, and many of them are charged in both devices. The true boundary can lie closer to the channel, because a gate Fermi level far above a trap lowers the barrier for refilling it. Apply the rates of section 6 to the gate as well, with the same $L$, $\nu$ and $\kappa$, no barrier once the trap lies more than $L$ below the gate Fermi level, and $w=0$ in (4). The steady-state shifts then fall to about 3.5 and 0.9 mV, a ratio of 0.26; for $w$ between $-0.1$ and 0.55 eV the ratio lies between 0.27 and 0.22. In an oxide this thin, both shifts are therefore much smaller than the cut suggests.

**Feedback.** The silicon shift is 1.4 % of the 1.6 V across the oxide, so trapped charge changes the field little.

| Comparison | SiGe/Si ratio |
|---|---|
| Equal field, 8 MV/cm, equilibrium | 0.62 |
| Equal gate voltage | 0.80 |
| Equal field, after 1000 s | 0.48 |
| Equal field, channel-side traps | 0.42 |
| Equal field, 5 MV/cm | 0.31 |

The parameters are rough values for a channel with about 45 % germanium. A field of 8 MV/cm represents accelerated stress rather than normal use. The trap density sets the size of both shifts and cancels in their ratio. The trap depth does not cancel: band centres of 0.8 and 1.2 eV give ratios of 0.69 and 0.56. Real gate stacks usually place a high-permittivity oxide on a thin SiO$_2$ layer, and both layers can hold traps. Among the omissions sized here, the cut for exchange with the gate moves the equal-field ratio most, from 0.62 to 0.42, and gate exchange at the rates of section 6 lowers it to about 0.26. Traps in the second oxide and new interface states are not sized. Reduced instability in SiGe devices, and its further reduction with thinner caps, are established experimentally, and the model reproduces both trends. A cap cannot be thinned on this ground alone, because it also protects the quality of the oxide interface.

In this model, the raised valence band thus explains the lower hole trapping under stated conditions: a thin cap, a trap band that does not lie far above the Fermi level, and a gate voltage that does not spend the whole gain on a higher field. The numerical output below gives the remaining digits.

## Calculated quantities

```
Temperature 398 K, kT = 34.3 meV
Band offset 0.35 eV; cap 1.0, SiGe 5.0, oxide 2.0 nm
Masses: confinement 0.29, in-plane 0.50 m0
Permittivities: oxide 3.9, semiconductor 11.7
Depletion charge 2.0e+12 cm^-2
Trap band: depth 1.00 eV, spread 0.30 eV, 5.0e+18 cm^-3
Stress field 8.0 MV/cm; field in cap 2.67 MV/cm
Hole density at stress 1.52e+13 cm^-2
u = E_F - E_v,Si(interface): Si -0.492 eV, SiGe -0.235 eV
Lift of Fermi level G = 0.257 eV; without cap 0.349 eV
Frozen-field lift of lowest level 0.301 eV
Estimate with holes kept out of cap 0.083 eV
Cap 0.5 nm: lift 0.329 eV, SiGe threshold shift 12.25 mV
Cap 1.0 nm: lift 0.257 eV, SiGe threshold shift 14.30 mV
Cap 1.5 nm: lift 0.167 eV, SiGe threshold shift 17.14 mV
Cap 2.0 nm: lift 0.083 eV, SiGe threshold shift 19.96 mV
Mean hole distance from oxide: Si 1.72, SiGe 2.02 nm
Share of holes in cap of SiGe device 10.1 %
Mean trap crosses E_F at x: Si 0.63 nm, SiGe 0.96 nm
Threshold shift, equal field: Si 22.94 mV, SiGe 14.30 mV
Ratio SiGe/Si at equal field 0.623
At 5.0 MV/cm: Si 9.37 mV, SiGe 2.86 mV, ratio 0.305
At 5.0 MV/cm: lift 0.288 eV
Equal gate voltage: SiGe field 9.01 MV/cm, u change 0.202 eV
Equal gate voltage: SiGe shift 18.33 mV, ratio 0.799
Relaxation energy 3.0 eV, attempt rate 1e+13 1/s
Oxide tunnelling: mass 0.5 m0, barrier 4.5 eV, decay 7.68 1/nm
Capture barrier, trap 0.10 eV above E_F in Si: 0.701 eV
Same trap with SiGe: 0.831 eV, rise 0.130 eV
Capture rate ratio SiGe/Si from sum over states 0.0239
After 1000 s: Si 20.17 mV, SiGe 9.76 mV, ratio 0.484
Control SiGe: masses 0.20, 0.35 m0, permittivity 13.5
Lift with these: no offset -0.034 eV, with offset 0.230 eV
Hole penetration into oxide moves level: Si 34 meV, SiGe 10 meV
Only traps in channel half of oxide: Si 12.01 mV, SiGe 5.05 mV, ratio 0.421
Trapped-charge feedback, Si: shift/oxide voltage 1.43 %
Trap band depth 0.8 eV: ratio SiGe/Si 0.687
Trap band depth 1.2 eV: ratio SiGe/Si 0.560
Trap band 0.8 eV above Si valence edge: ratio SiGe/Si 1.0000
```
